# Why an equibiaxial film bends a (110) silicon wafer unequally: verification in Python

```python
# Result under test: a film with equal stress in both in-plane directions bends
# a (110) cubic wafer with curvatures k1 along [001] and k2 along [1-10],
#   k_i = 6 sigma t / h^2 * (s_ii + s_12),
#   k1/k2 = 4 C11 C44 / (4 C11 C44 - (2 C44 - C11 + C12)(C11 + 2 C12)).
# sigma, t: film stress and thickness; h: wafer thickness; C: stiffnesses;
# s: in-plane compliances. Axes: x=[001], y=[1-10], z=[110] towards the film.
# Strain = midplane strain - z * curvature; a tensile film gives k > 0.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const

PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
PLANE = [0, 1, 5]


def stiffness(axes, c11, c12, c44):
    """6x6 stiffness in rotated axes, from the fourth-rank cubic tensor."""
    d = np.eye(3)
    c = c12 * np.einsum('ij,kl->ijkl', d, d)
    c += c44 * (np.einsum('ik,jl->ijkl', d, d)
                + np.einsum('il,jk->ijkl', d, d))
    for m in range(3):
        c[m, m, m, m] += c11 - c12 - 2 * c44
    c = np.einsum('ai,bj,ck,dl,ijkl->abcd', axes, axes, axes, axes, c)
    return np.array([[c[p + q] for q in PAIRS] for p in PAIRS])


def bend_3d(c, load=(1.0, 1.0)):
    """Curvatures (xx, yy, 2xy) for h=1 and film force per length 'load'.
    Minimises the 3D energy; out-of-plane strains are free, not eliminated."""
    hess = np.zeros((12, 12))
    for node, weight in zip(*np.polynomial.legendre.leggauss(3)):
        b = np.hstack([np.eye(6), -node / 2 * np.eye(6)])
        hess += weight / 2 * b.T @ c @ b
    force = np.array([load[0], load[1], 0, 0, 0, 0])
    u = np.linalg.solve(hess, -np.concatenate([force, -force / 2]))
    return u[[6, 7, 11]]


def ratio_formula(c11, c12, c44):
    p = 4 * c11 * c44
    return p / (p - (2 * c44 - c11 + c12) * (c11 + 2 * c12))


def turn(axis, angle):
    """Rotation matrix about one of the wafer axes."""
    i, j = [k for k in range(3) if k != axis]
    r = np.eye(3)
    r[i, i] = r[j, j] = np.cos(angle)
    r[i, j], r[j, i] = np.sin(angle), -np.sin(angle)
    return r


q2 = np.sqrt(0.5)
axes110 = np.array([[0, 0, 1], [q2, -q2, 0], [q2, q2, 0]])
si = (165.7, 63.9, 79.6)                       # GPa
C11, C12, C44 = si

# Cubic compliances from the derived formulas, 1/GPa
den = (C11 - C12) * (C11 + 2 * C12)
S11, S12, S44 = (C11 + C12) / den, -C12 / den, 1 / C44
J = S11 - S12 - S44 / 2
s22 = S11 - J / 2
c_si = stiffness(axes110, *si)
s_plane = np.linalg.inv(c_si)[np.ix_(PLANE, PLANE)]
assert np.allclose(s_plane, [[S11, S12, 0], [S12, s22, 0], [0, 0, S44]],
                   rtol=1e-10, atol=1e-14)
assert np.isclose(S11 + S12, C11 / den, rtol=1e-12)

# Curvatures and their ratio: 3D energy minimum against the formulas
k3d = bend_3d(c_si)
assert np.allclose(k3d, [6 * (S11 + S12), 6 * (s22 + S12), 0],
                   rtol=1e-9, atol=1e-13)
for trial in (si, (110.0, 60.0, 20.0), (250.0, 140.0, 110.0),
              (200.0, 80.0, 60.0)):
    k = bend_3d(stiffness(axes110, *trial))
    assert np.isclose(k[0] / k[1], ratio_formula(*trial), rtol=1e-9)
k_iso = bend_3d(stiffness(axes110, 200.0, 80.0, 60.0))
assert np.isclose(k_iso[0], k_iso[1], rtol=1e-10)
ratio = k3d[0] / k3d[1]
assert abs(ratio - 1.47) < 0.005

# Direction law on (110), and equal bending on (001)
for angle in (0.3, 0.8, 1.2):
    k = bend_3d(stiffness(turn(2, angle) @ axes110, *si))
    law = k3d[0] * np.cos(angle)**2 + k3d[1] * np.sin(angle)**2
    assert np.isclose(k[0], law, rtol=1e-9)
    k001 = bend_3d(stiffness(turn(2, angle), *si))
    assert np.allclose(k001, [k3d[0], k3d[0], 0], rtol=1e-9, atol=1e-13)

# Young's moduli and Poisson ratios along the two directions
E1, E2 = 1 / s_plane[0, 0], 1 / s_plane[1, 1]
nu1, nu2 = -s_plane[0, 1] * E1, -s_plane[0, 1] * E2
assert np.isclose(ratio, E2 / E1 * (1 - nu1) / (1 - nu2), rtol=1e-9)
assert ratio > E2 / E1 > 1

# Worked example: GPa and micrometres; rough typical values
sigma, t, h, a = 1.0, 0.1, 525.0, 5.0e4
kappa = 6 * sigma * t / h**2 * np.array([S11 + S12, s22 + S12])   # 1/um
bow = kappa * a**2 / 2

# Film stiffness and finite thickness: two-layer plate
E_w, nu_w = 410.0, 0.28
Q_si = np.linalg.inv(s_plane)
Q_w = E_w / (1 - nu_w**2) * np.array(
    [[1, nu_w, 0], [nu_w, 1, 0], [0, 0, (1 - nu_w) / 2]])


def two_layer(tf):
    top, bot = h / 2 + tf, h / 2
    A = Q_si * h + Q_w * tf
    B = Q_w * (top**2 - bot**2) / 2
    D = Q_si * h**3 / 12 + Q_w * (top**3 - bot**3) / 3
    one = np.array([1.0, 1.0, 0.0])
    rhs = np.concatenate([-sigma * tf * one,
                          sigma * (top**2 - bot**2) / 2 * one])
    return np.linalg.solve(np.block([[A, -B], [-B, D]]), rhs)[3:5]


k_layer = two_layer(t)
layer_change = k_layer / kappa - 1
thin_change = two_layer(t / 10) / (kappa / 10) - 1
assert np.allclose(layer_change / thin_change, 10, rtol=0.03)

# Quadrature on the unit disk
x, y = sp.symbols('x y')
rn, rw = np.polynomial.legendre.leggauss(16)
rn, rw = (rn + 1) / 2, rw / 2
th = np.arange(32) * 2 * np.pi / 32
X, Y = np.outer(rn, np.cos(th)), np.outer(rn, np.sin(th))
W = np.outer(rn * rw, np.full(32, 2 * np.pi / 32))


def on_disk(expr):
    return sp.lambdify((x, y), expr, 'numpy')(X, Y) + 0 * X


# Midplane stretching: disk with uniform Gaussian curvature G.
# Holding the curvature uniform understates the effect; if it may vary across
# the wafer, the central curvature along [1-10] falls by about 0.03%.
# Stress function F = -(G/d4)(1-r^2)^2 leaves the edge free of traction.
d4 = (24 * (s_plane[0, 0] + s_plane[1, 1])
      + 8 * (2 * s_plane[0, 1] + s_plane[2, 2]))
G = 0.7
F = sp.expand(-G / d4 * (1 - x**2 - y**2)**2)
stress = [sp.diff(F, y, 2), sp.diff(F, x, 2), -sp.diff(F, x, y)]
strain = [sum(float(s_plane[i, j]) * stress[j] for j in range(3))
          for i in range(3)]
compat = on_disk(sp.diff(strain[0], y, 2) + sp.diff(strain[1], x, 2)
                 - sp.diff(strain[2], x, y))
assert np.allclose(compat, -G, rtol=1e-9)
density = sum(on_disk(stress[i]) * on_disk(strain[i]) for i in range(3)) / 2
assert np.isclose(np.sum(W * density) / np.pi, G**2 / (6 * d4), rtol=1e-9)
D2 = Q_si[:2, :2] * h**3 / 12
k_fin = kappa.copy()
for _ in range(50):
    stretch = h * a**4 / (3 * d4) * k_fin[0] * k_fin[1] * k_fin[::-1]
    k_fin = np.linalg.solve(D2, sigma * t * h / 2 - stretch)


def energy(k):
    return (k @ D2 @ k / 2 - sigma * t * h / 2 * k.sum()
            + h * a**4 * (k[0] * k[1])**2 / (6 * d4))


for i in range(2):        # the solution must be a stationary point
    step = np.zeros(2)
    step[i] = 1e-2 * kappa[i]
    slope = (energy(k_fin + step) - energy(k_fin - step)) / (2 * step[i])
    assert abs(slope) < 1e-6 * sigma * t * h / 2
stretch_change = k_fin / kappa - 1


# Gravity sag of a disk resting on a ring at its edge
def sag_unit(D, degree):
    """Centre sag for unit pressure and radius, by energy minimisation."""
    fs = [(1 - x**2 - y**2) * x**i * y**j
          for i, j in itertools.product(range(0, degree + 1, 2), repeat=2)
          if i + j <= degree]
    ks = [np.array([on_disk(sp.diff(f, x, 2)), on_disk(sp.diff(f, y, 2)),
                    on_disk(2 * sp.diff(f, x, y))]) for f in fs]
    H = np.array([[np.einsum('ars,ab,brs,rs', p, D, q, W) for q in ks]
                  for p in ks])
    load = np.array([np.sum(W * on_disk(f)) for f in fs])
    return np.linalg.solve(H, load)[0]


nu = 0.25
D_iso = np.array([[1, nu, 0], [nu, 1, 0], [0, 0, (1 - nu) / 2]])
assert np.isclose(sag_unit(D_iso, 4), (5 + nu) / (64 * (1 + nu)), rtol=1e-8)
rho = 2330.0                                   # kg/m^3, rough
D_SI = Q_si * 1e9 * (h * 1e-6)**3 / 12
pressure = rho * const.g * h * 1e-6
sag4, sag6 = sag_unit(D_SI, 4), sag_unit(D_SI, 6)
assert np.isclose(sag4, sag6, rtol=0.01)
sag = sag6 * pressure * (a * 1e-6)**4 * 1e6    # um

# Heating, unequal film stress, miscut and shifts of the elastic constants.
# Heating keeps the expansion coefficients at room-temperature values. That of
# silicon rises with temperature, so a real wafer heated by 100 K from room
# temperature loses nearer 9 to 10% of its bow.
alpha_w, alpha_si, dT = 4.5e-6, 2.6e-6, 100.0
dsigma = -E_w / (1 - nu_w) * (alpha_w - alpha_si) * dT
k_uneq = bend_3d(c_si, (1.0, 1.05))
ratio_uneq = k_uneq[0] / k_uneq[1]
miscut = []
for axis, sign in itertools.product((0, 1), (-1, 1)):
    k = bend_3d(stiffness(turn(axis, sign * np.pi / 180) @ axes110, *si))
    miscut.append(abs(k[0] / k[1] - ratio))
shifted = []
for signs in itertools.product((-1, 1), repeat=3):
    k = bend_3d(stiffness(
        axes110, *[c * (1 + 0.01 * s) for c, s in zip(si, signs)]))
    shifted.append(k[0] / k[1])

to_eV_A3 = 1e9 * 1e-30 / const.e
mod1, mod2 = 1 / (S11 + S12), 1 / (s22 + S12)
print(f"C11, C12, C44 = {C11}, {C12}, {C44} GPa")
print(f"S11 = {S11*1e3:.4f} 1/TPa")
print(f"S12 = {S12*1e3:.4f} 1/TPa")
print(f"S44 = {S44*1e3:.4f} 1/TPa")
print(f"anisotropy J = {J*1e3:.4f} 1/TPa")
print(f"s22 along [1-10] = {s22*1e3:.4f} 1/TPa")
print(f"s11+s12 for [001] = {(S11+S12)*1e3:.4f} 1/TPa")
print(f"s22+s12 for [1-10] = {(s22+S12)*1e3:.4f} 1/TPa")
print(f"ratio from formula = {ratio_formula(*si):.4f}")
print(f"ratio from 3D energy = {ratio:.4f}")
print(f"Young modulus [001], [1-10] = {E1:.1f}, {E2:.1f} GPa")
print(f"Young modulus ratio = {E2/E1:.4f}")
print(f"Poisson ratio, pull along [001] = {nu1:.4f}")
print(f"Poisson ratio, pull along [1-10] = {nu2:.4f}")
print(f"bending modulus 1/(s11+s12) = {mod1:.1f} GPa")
print(f"  the same = {mod1*to_eV_A3:.4f} eV/A^3")
print(f"bending modulus 1/(s22+s12) = {mod2:.1f} GPa")
print(f"  the same = {mod2*to_eV_A3:.4f} eV/A^3")
print(f"film stress = {sigma:.1f} GPa, thickness = {t*1e3:.0f} nm")
print(f"wafer thickness = {h:.0f} um, diameter = {2*a/1e3:.0f} mm")
print(f"film force per length = {sigma*t*1e3:.1f} N/m")
print(f"curvature along [001] = {kappa[0]*1e6:.5f} 1/m")
print(f"curvature along [1-10] = {kappa[1]*1e6:.5f} 1/m")
print(f"radius along [001] = {1e-6/kappa[0]:.1f} m")
print(f"radius along [1-10] = {1e-6/kappa[1]:.1f} m")
print(f"bow along [001] = {bow[0]:.2f} um")
print(f"bow along [1-10] = {bow[1]:.2f} um")
print(f"W modulus = {E_w:.0f} GPa, Poisson ratio = {nu_w} (rough)")
print(f"two-layer change, [001] = {100*layer_change[0]:.3f} %")
print(f"two-layer change, [1-10] = {100*layer_change[1]:.3f} %")
print(f"two-layer ratio = {k_layer[0]/k_layer[1]:.4f}")
print(f"stretching change, [001] = {100*stretch_change[0]:.4f} %")
print(f"stretching change, [1-10] = {100*stretch_change[1]:.4f} %")
print(f"Si density = {rho:.0f} kg/m^3 (rough)")
print(f"gravity sag on edge ring = {sag:.2f} um")
print(f"sag / bow along [001] = {100*sag/bow[0]:.0f} %")
print(f"sag / bow along [1-10] = {100*sag/bow[1]:.0f} %")
print(f"expansion W, Si = {alpha_w*1e6:.1f}, {alpha_si*1e6:.1f} ppm/K (rough)")
print(f"film stress change on +{dT:.0f} K = {dsigma:.3f} GPa")
print(f"relative bow change on heating = {100*dsigma/sigma:.1f} %")
print(f"ratio, film stress 5% higher on [1-10] = {ratio_uneq:.4f}")
print(f"largest ratio change, 1 degree miscut = {max(miscut):.5f}")
print(f"ratio range, constants +-1% = {min(shifted):.3f} to {max(shifted):.3f}")
print("finished without a failed check")
```

Output:

```
C11, C12, C44 = 165.7, 63.9, 79.6 GPa
S11 = 7.6845 1/TPa
S12 = -2.1387 1/TPa
S44 = 12.5628 1/TPa
anisotropy J = 3.5418 1/TPa
s22 along [1-10] = 5.9136 1/TPa
s11+s12 for [001] = 5.5458 1/TPa
s22+s12 for [1-10] = 3.7749 1/TPa
ratio from formula = 1.4691
ratio from 3D energy = 1.4691
Young modulus [001], [1-10] = 130.1, 169.1 GPa
Young modulus ratio = 1.2995
Poisson ratio, pull along [001] = 0.2783
Poisson ratio, pull along [1-10] = 0.3617
bending modulus 1/(s11+s12) = 180.3 GPa
  the same = 1.1254 eV/A^3
bending modulus 1/(s22+s12) = 264.9 GPa
  the same = 1.6534 eV/A^3
film stress = 1.0 GPa, thickness = 100 nm
wafer thickness = 525 um, diameter = 100 mm
film force per length = 100.0 N/m
curvature along [001] = 0.01207 1/m
curvature along [1-10] = 0.00822 1/m
radius along [001] = 82.8 m
radius along [1-10] = 121.7 m
bow along [001] = 15.09 um
bow along [1-10] = 10.27 um
W modulus = 410 GPa, Poisson ratio = 0.28 (rough)
two-layer change, [001] = -0.221 %
two-layer change, [1-10] = -0.137 %
two-layer ratio = 1.4679
stretching change, [001] = -0.0071 %
stretching change, [1-10] = -0.0150 %
Si density = 2330 kg/m^3 (rough)
gravity sag on edge ring = 2.32 um
sag / bow along [001] = 15 %
sag / bow along [1-10] = 23 %
expansion W, Si = 4.5, 2.6 ppm/K (rough)
film stress change on +100 K = -0.108 GPa
relative bow change on heating = -10.8 %
ratio, film stress 5% higher on [1-10] = 1.3361
largest ratio change, 1 degree miscut = 0.00084
ratio range, constants +-1% = 1.425 to 1.516
finished without a failed check
```
